# Does hybrid TDDFT lie outside density functional theory?: verification in Python

```python
"""
Result under test: a driven interacting density n(t) is reproduced by a
determinant with nonlocal exchange K_ij = -u_ij gamma_ij and a LOCAL potential
v(t), for several choices of the real symmetric exchange interaction u.
The local potential follows from the force balance
    d2n_i/dt2 = sum_j k_ij (v_j - v_i) + q_i,   k_ij = -2 T_ij Re(gamma_ij),
where T is the kinetic matrix, gamma the one-body density matrix, and q the
density acceleration without the local potential. The target comes from the
interacting two-electron Schroedinger equation. Hartree atomic units;
same-spin electrons on a real-space grid; potentials have zero grid mean.
"""
import numpy as np
from scipy.interpolate import make_interp_spline
from scipy.special import erf

sites, electrons = 8, 2
spacing, charge, softening = 1.0, 2.0, 1.0
field_peak, duration = 0.05, 15.0
range_parameter = 0.4
step = 0.01
fine_step = step / 2
steps = int(round(duration / step))

x = (np.arange(sites) - (sites - 1) / 2) * spacing
distance = np.abs(x[:, None] - x[None, :])
repulsion = 1 / np.sqrt(distance**2 + softening**2)
v_static = -charge / np.sqrt(x**2 + softening**2)
kinetic = (np.eye(sites) - 0.5 * np.eye(sites, k=1)
           - 0.5 * np.eye(sites, k=-1)) / spacing**2


def centered(v):
    return v - v.mean()


def external(t):
    return v_static + x * field_peak * np.sin(np.pi * t / duration)**2


def rk4(rate, t, y, h):
    a = rate(t, y)
    b = rate(t + h / 2, y + h * a / 2)
    c = rate(t + h / 2, y + h * b / 2)
    d = rate(t + h, y + h * c)
    return y + h * (a + 2 * b + 2 * c + d) / 6


def balance_potential(gamma, rate_without_v, acceleration):
    """Solve the force balance for the zero-mean local potential."""
    bonds = -2 * kinetic * gamma.real
    np.fill_diagonal(bonds, 0)
    laplacian = np.diag(bonds.sum(axis=1)) - bonds
    q = 2 * np.einsum("ij,ji->i", kinetic, rate_without_v).imag
    v = np.linalg.solve(laplacian + 1 / sites, q - acceleration)
    return v, np.diag(bonds, 1).min()


# Interacting ground state in the antisymmetric two-electron space
pairs = [(i, j) for i in range(sites) for j in range(i + 1, sites)]
embed = np.zeros((sites**2, len(pairs)))
for column, (i, j) in enumerate(pairs):
    embed[i * sites + j, column] = 1 / np.sqrt(2)
    embed[j * sites + i, column] = -1 / np.sqrt(2)
h_start = kinetic + np.diag(v_static)
identity = np.eye(sites)
h_pair = (np.kron(h_start, identity) + np.kron(identity, h_start)
          + np.diag(repulsion.ravel()))
levels, vectors = np.linalg.eigh(embed.T @ h_pair @ embed)
psi = (embed @ vectors[:, 0]).reshape(sites, sites).astype(complex)
gamma_exact_start = 2 * (psi @ psi.conj().T).real


def interacting_rate(t, wave):
    h = kinetic + np.diag(external(t))
    return -1j * (h @ wave + wave @ h.T + (repulsion - levels[0]) * wave)


# Interacting propagation: supplies the target density history
density_fine = [2 * (np.abs(psi)**2).sum(axis=1)]
snapshots = {}
for s in range(2 * steps):
    psi = rk4(interacting_rate, s * fine_step, psi, fine_step)
    density_fine.append(2 * (np.abs(psi)**2).sum(axis=1))
    if (s + 1) % 500 == 0 and s + 1 < 2 * steps:
        snapshots[s + 1] = psi.copy()
gamma_exact_end = 2 * psi @ psi.conj().T
density_fine = np.array(density_fine)
times_fine = np.arange(2 * steps + 1) * fine_step
spline = make_interp_spline(times_fine, density_fine, k=7)
acceleration_fine = spline.derivative(2)(times_fine)
target = density_fine[::2]
assert np.max(np.abs(density_fine.sum(axis=1) - electrons)) < 1e-8

# The balance applied to the interacting state must return the applied potential
recovery_error = 0.0
for index, wave in snapshots.items():
    free = -1j * (kinetic @ wave + wave @ kinetic.T + repulsion * wave)
    gamma_rate = 2 * (free @ wave.conj().T + wave @ free.conj().T)
    v, _ = balance_potential(2 * wave @ wave.conj().T, gamma_rate,
                             acceleration_fine[index])
    wanted = centered(external(times_fine[index]))
    recovery_error = max(recovery_error, np.max(np.abs(v - wanted)))
assert recovery_error < 1e-5


def static_inversion(density, u):
    """Ground determinant with exchange u that has the given density."""
    gamma = gamma_exact_start.copy()
    v = centered(v_static + repulsion @ density)
    for _ in range(500):
        fock = kinetic - u * gamma
        for _ in range(100):
            e, c = np.linalg.eigh(fock + np.diag(v))
            occ, vir = c[:, :electrons], c[:, electrons:]
            miss = density - (occ**2).sum(axis=1)
            if np.max(np.abs(miss)) < 1e-12:
                break
            product = occ[:, :, None] * vir[:, None, :]
            inverse_gap = 1 / (e[:electrons, None] - e[None, electrons:])
            response = 2 * np.einsum("iab,jab,ab->ij", product, product,
                                     inverse_gap)
            change = np.linalg.solve(response - 1 / sites, miss)
            v = v + change * min(1.0, 0.3 / np.max(np.abs(change)))
        new_gamma = occ @ occ.T
        shift = np.max(np.abs(new_gamma - gamma))
        gamma = new_gamma
        if shift < 1e-11:
            break
    assert shift < 1e-10 and np.max(np.abs(miss)) < 1e-10
    return centered(v), occ.astype(complex), e[electrons] - e[electrons - 1]


def exchange_leak(u, gamma_source, gamma):
    """Largest density rate produced directly by the exchange operator."""
    exchange = -u * gamma_source
    commutator = exchange @ gamma - gamma @ exchange
    return np.max(np.abs(np.diag(-1j * commutator)))


def run_reference(u):
    v_start, start, gap = static_inversion(target[0], u)
    gamma_start = start @ start.conj().T
    remainder_start = centered(v_start - v_static - repulsion @ target[0])

    def local_potential(t, orbitals):
        gamma = orbitals @ orbitals.conj().T
        fock = kinetic - u * gamma
        rate = -1j * (fock @ gamma - gamma @ fock)
        index = int(round(t / fine_step))
        v, bond = balance_potential(gamma, rate, acceleration_fine[index])
        return v, bond, fock

    def inverted_rate(t, orbitals):
        v, _, fock = local_potential(t, orbitals)
        return -1j * (fock @ orbitals + v[:, None] * orbitals)

    def frozen_rate(t, orbitals):
        gamma = orbitals @ orbitals.conj().T
        v = centered(external(t) + repulsion @ np.diag(gamma).real)
        v = v + remainder_start
        return -1j * ((kinetic - u * gamma) @ orbitals + v[:, None] * orbitals)

    orbitals, frozen = start.copy(), start.copy()
    error = frozen_error = leak_own = leak_other = 0.0
    smallest_bond, remainders = np.inf, []
    for s in range(steps + 1):
        t = s * step
        gamma = orbitals @ orbitals.conj().T
        v, bond, _ = local_potential(t, orbitals)
        if s == 0:
            static_error = np.max(np.abs(v - v_start))
        smallest_bond = min(smallest_bond, bond)
        remainders.append(centered(v - external(t) - repulsion @ target[s]))
        error = max(error, np.max(np.abs(np.diag(gamma).real - target[s])))
        frozen_density = (np.abs(frozen)**2).sum(axis=1)
        frozen_error = max(frozen_error,
                           np.max(np.abs(frozen_density - target[s])))
        leak_own = max(leak_own, exchange_leak(u, gamma, gamma))
        leak_other = max(leak_other, exchange_leak(u, gamma_start, gamma))
        if s < steps:
            orbitals = rk4(inverted_rate, t, orbitals, step)
            frozen = rk4(frozen_rate, t, frozen, step)
    idempotency = np.max(np.abs(gamma @ gamma - gamma))
    return dict(gap=gap, error=error, frozen_error=frozen_error,
                static_error=static_error, bond=smallest_bond,
                remainders=np.array(remainders), gamma=gamma,
                leak_own=leak_own, leak_other=leak_other,
                idempotency=idempotency)


references = {
    "none": np.zeros_like(repulsion),
    "quarter": 0.25 * repulsion,
    "long-range": repulsion * erf(range_parameter * distance),
    "full": repulsion,
}
results = {name: run_reference(u) for name, u in references.items()}

for name, r in results.items():
    assert r["bond"] > 0
    assert r["static_error"] < 1e-5
    assert r["error"] < 1e-5
    assert r["idempotency"] < 1e-6
    assert r["leak_own"] < 1e-12
    assert r["frozen_error"] > 10 * r["error"]
    if name != "none":
        assert r["leak_other"] > 1e-5
        difference = r["remainders"] - results["none"]["remainders"]
        assert np.max(np.abs(difference)) > 1e-3
        assert np.linalg.norm(r["gamma"] - results["none"]["gamma"]) > 1e-5

middle = steps // 2
dipoles = -(target @ x)
print(f"grid points: {sites}, electrons: {electrons}")
print(f"grid spacing: {spacing:.1f} bohr")
print(f"attractive charge: {charge:.1f} e")
print(f"softening length: {softening:.1f} bohr")
print(f"peak field: {field_peak:.3f} a.u.; pulse: {duration:.1f} a.u. of time")
print(f"long-range parameter: {range_parameter:.1f} 1/bohr")
print(f"time step of determinants: {step:.3f} a.u.")
print(f"interacting ground energy: {levels[0]:.6f} hartree")
print(f"interacting first excitation: {levels[1] - levels[0]:.6f} hartree")
print("positions (bohr):", " ".join(f"{p:.1f}" for p in x))
print("initial site occupations (electrons):")
print(" ".join(f"{p:.5f}" for p in target[0]))
print(f"site occupations at t = {middle * step:.2f} a.u. (electrons):")
print(" ".join(f"{p:.5f}" for p in target[middle]))
print(f"largest occupation change: {np.max(np.abs(target - target[0])):.5f}"
      " electrons")
print(f"largest electronic dipole: {np.max(np.abs(dipoles)):.5f} e bohr")
print(f"error of recovered external potential: {recovery_error:.1e} hartree")
for name, r in results.items():
    print(f"[exchange: {name}]")
    print(f" orbital gap at start: {r['gap']:.6f} hartree")
    print(f" density error, exact remainder: {r['error']:.1e} electrons")
    print(f" density error, frozen remainder: {r['frozen_error']:.2e} electrons")
    print(f" static/dynamic potential gap: {r['static_error']:.1e} hartree")
    print(f" smallest bond coefficient k: {r['bond']:.5f} a.u.")
    variation = np.max(np.abs(r["remainders"] - r["remainders"][0]))
    print(f" largest change of remainder: {variation:.5f} hartree")
    print(f" remainder at t = {middle * step:.2f} a.u. (hartree):")
    print(" " + " ".join(f"{p:.4f}" for p in r["remainders"][middle]))
    to_ks = np.linalg.norm(r["gamma"] - results["none"]["gamma"])
    print(f" final gamma distance to no-exchange case: {to_ks:.5f}")
full = results["full"]
print(f"exchange density rate, own orbitals: {full['leak_own']:.1e} a.u.")
print(f"exchange density rate, frozen orbitals: {full['leak_other']:.2e} a.u.")
to_exact = np.linalg.norm(full["gamma"] - gamma_exact_end)
print(f"final gamma distance, full exchange to interacting: {to_exact:.5f}")
print("verified")
```

It prints:

```
grid points: 8, electrons: 2
grid spacing: 1.0 bohr
attractive charge: 2.0 e
softening length: 1.0 bohr
peak field: 0.050 a.u.; pulse: 15.0 a.u. of time
long-range parameter: 0.4 1/bohr
time step of determinants: 0.010 a.u.
interacting ground energy: -1.839584 hartree
interacting first excitation: 0.335270 hartree
positions (bohr): -3.5 -2.5 -1.5 -0.5 0.5 1.5 2.5 3.5
initial site occupations (electrons):
0.02577 0.12602 0.33088 0.51732 0.51732 0.33088 0.12602 0.02577
site occupations at t = 7.50 a.u. (electrons):
0.04806 0.18494 0.36576 0.47581 0.55911 0.27618 0.07764 0.01251
largest occupation change: 0.15627 electrons
largest electronic dipole: 1.08011 e bohr
error of recovered external potential: 4.1e-10 hartree
[exchange: none]
 orbital gap at start: 0.315582 hartree
 density error, exact remainder: 2.6e-11 electrons
 density error, frozen remainder: 1.00e-01 electrons
 static/dynamic potential gap: 4.5e-09 hartree
 smallest bond coefficient k: 0.01401 a.u.
 largest change of remainder: 0.14172 hartree
 remainder at t = 7.50 a.u. (hartree):
 0.1677 -0.0011 -0.1423 -0.1096 -0.1831 -0.1016 0.1089 0.2610
 final gamma distance to no-exchange case: 0.00000
[exchange: quarter]
 orbital gap at start: 0.410624 hartree
 density error, exact remainder: 2.6e-11 electrons
 density error, frozen remainder: 8.47e-02 electrons
 static/dynamic potential gap: 4.5e-09 hartree
 smallest bond coefficient k: 0.01401 a.u.
 largest change of remainder: 0.10491 hartree
 remainder at t = 7.50 a.u. (hartree):
 0.1257 -0.0001 -0.1050 -0.0808 -0.1364 -0.0764 0.0796 0.1935
 final gamma distance to no-exchange case: 0.01358
[exchange: long-range]
 orbital gap at start: 0.584995 hartree
 density error, exact remainder: 3.0e-11 electrons
 density error, frozen remainder: 1.09e-01 electrons
 static/dynamic potential gap: 4.5e-09 hartree
 smallest bond coefficient k: 0.01403 a.u.
 largest change of remainder: 0.18107 hartree
 remainder at t = 7.50 a.u. (hartree):
 0.2192 0.0242 -0.1642 -0.1740 -0.2632 -0.0981 0.1570 0.2993
 final gamma distance to no-exchange case: 0.02473
[exchange: full]
 orbital gap at start: 0.700326 hartree
 density error, exact remainder: 4.5e-10 electrons
 density error, frozen remainder: 6.99e-03 electrons
 static/dynamic potential gap: 4.5e-09 hartree
 smallest bond coefficient k: 0.01400 a.u.
 largest change of remainder: 0.00517 hartree
 remainder at t = 7.50 a.u. (hartree):
 -0.0040 0.0003 0.0043 0.0031 0.0062 0.0036 -0.0047 -0.0088
 final gamma distance to no-exchange case: 0.05037
exchange density rate, own orbitals: 1.0e-17 a.u.
exchange density rate, frozen orbitals: 4.94e-02 a.u.
final gamma distance, full exchange to interacting: 0.00679
verified
```
